# Exact and Hartree-Fock gaps of the half-filled Hubbard dimer

## Problem

Two sites, 1 and 2, carry one orbital each. Electrons hop between them with amplitude $-t$, where $t>0$, and two electrons on the same site repel with energy $U>0$:

$$H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow}.$$

Half filling means two electrons. Let $E(N)$ be the lowest energy with $N$ electrons. The fundamental gap is the cost of taking an electron from one neutral dimer and adding it to another, distant one:

$$\Delta=E(3)+E(1)-2E(2).$$

A common site energy $\varepsilon$ would add $N\varepsilon$ to $E(N)$ and cancel in $\Delta$, so it is set to zero.

(a) Estimate the gap at $U=4t$ by scaling.

(b) Find the exact gap, and the orbital gap of unrestricted Hartree-Fock theory (UHF), in which up and down electrons may occupy different orbitals.

(c) Compare the two at $U=4t$, and decide whether their closeness shows that UHF describes the dimer well.

Energies are given in units of $t$, and spin in units of $\hbar$.

## First estimate by scaling

The model has two energies, so $\Delta=t\,g(U/t)$ with some function $g$. Its two ends are easy to find. At $U=0$ the orbitals have energies $-t$ and $+t$; two electrons fill the lower one, and the gap is $2t$.

For $U\gg t$ the neutral dimer has one electron on each site. Moving an electron to another dimer creates a doubly occupied site, at a cost $U$. The two charged dimers each hold a mobile carrier, an electron or a hole, which gains an energy $t$ by spreading over both sites. This gives $U-2t$. The neutral dimer is itself lowered by virtual hops, by an energy of order $t^2/U$, which raises the gap. The covalent singlet couples to the ionic states with strength $2t$, as shown below, so second-order perturbation theory gives a lowering $(2t)^2/U$ for each of the two neutral dimers:

$$\Delta\approx U-2t+\frac{8t^2}{U}.$$

At $U=4t$ this is $(4-2+2)t=4t$. The correction is as large as the term it corrects, so the estimate fixes the size of the gap but not its first decimal.

The orbital gap can be estimated too. If UHF places the up electron mostly on one site and the down electron mostly on the other, an added electron must join an occupied site, at a cost of about $U=4t$. Scaling therefore cannot distinguish the two gaps at this $U$, and both have to be calculated.

## Exact gap

**One electron.** The Hamiltonian couples the two sites by $-t$. Its eigenvalues are $\pm t$, so $E(1)=-t$.

**Three electrons.** Take two up electrons and one down. The up electrons fill both sites and cannot hop. The down electron always shares its site with an up electron, which costs $U$, and it hops freely. The energies are $U\pm t$, so $E(3)=U-t$.

**Two electrons.** With opposite spins there are four basis states, written with the up operator on the left:

$$|12\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad |21\rangle=c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |D_i\rangle=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle .$$

Each hopping term replaces one creation operator by another of the same spin, in the same place, so no extra signs arise. From $|12\rangle$, the up electron can hop to site 2 or the down electron to site 1; from $|21\rangle$ the same two final states are reached:

$$H|12\rangle=H|21\rangle=-t\left(|D_1\rangle+|D_2\rangle\right),$$
$$H|D_i\rangle=U|D_i\rangle-t\left(|12\rangle+|21\rangle\right).$$

The odd combinations decouple. The state $(|12\rangle-|21\rangle)/\sqrt2$ is a triplet component with energy 0, and $(|D_1\rangle-|D_2\rangle)/\sqrt2$ has energy $U$. The other two triplet components have parallel spins, cannot hop, and also have energy 0. The even combinations are the covalent singlet $|S\rangle=(|12\rangle+|21\rangle)/\sqrt2$ and the ionic singlet $|D_+\rangle=(|D_1\rangle+|D_2\rangle)/\sqrt2$. They obey

$$H|S\rangle=-2t|D_+\rangle,\qquad H|D_+\rangle=U|D_+\rangle-2t|S\rangle.$$

The eigenvalues solve $E(E-U)-4t^2=0$. The lower root is negative, hence below all the odd states:

$$E(2)=\frac{U-\sqrt{U^2+16t^2}}{2}.$$

Inserting the three energies,

$$\Delta=(U-t)+(-t)-\left(U-\sqrt{U^2+16t^2}\right)=\sqrt{U^2+16t^2}-2t.$$

At $U=4t$ the energies are $E(1)=-t$, $E(2)=-0.828t$ and $E(3)=3t$. The gap is $(4\sqrt2-2)t=3.657t$.

## Hartree-Fock orbital gap

**The lowest determinant.** Put one up and one down electron in separate orbitals. Let $a=n_{1\uparrow}-n_{2\uparrow}$ and $b=n_{1\downarrow}-n_{2\downarrow}$, where $n$ now denotes a mean occupation. The up orbital has amplitudes $\sqrt{(1+a)/2}$ and $\sqrt{(1-a)/2}$. Equal signs give the lowest hopping energy, $-t\sqrt{1-a^2}$; the down orbital is treated in the same way. In a determinant of this kind the mean of $n_{i\uparrow}n_{i\downarrow}$ is the product of the means, and

$$\sum_i n_{i\uparrow}n_{i\downarrow}=\frac{(1+a)(1+b)+(1-a)(1-b)}{4}=\frac{1+ab}{2}.$$

The energy is therefore

$$E_{\rm det}=\frac U2(1+ab)-t\sqrt{1-a^2}-t\sqrt{1-b^2}.$$

Since $(a+b)^2\ge0$, we have $ab\ge-(a^2+b^2)/2$. With $s_a=\sqrt{1-a^2}$ and $s_b=\sqrt{1-b^2}$ this gives

$$E_{\rm det}\ge\left(\frac U4s_a^2-ts_a\right)+\left(\frac U4s_b^2-ts_b\right).$$

Equality holds for $b=-a$. Each bracket has its minimum at $s=2t/U$, provided that this does not exceed 1. For $U>2t$ the lowest determinant thus has $a=-b=m$, with

$$m=\sqrt{1-\frac{4t^2}{U^2}},\qquad E_{\rm UHF}(2)=-\frac{2t^2}{U}.$$

This also lies below the energy 0 of two parallel spins. The number $m=n_{1\uparrow}-n_{1\downarrow}$ is the moment on site 1; site 2 carries $-m$. The Hamiltonian treats the sites alike and the determinant does not, which is why the solution is called symmetry-broken. Reversing both moments gives another determinant of the same energy.

For $U\le2t$ the minimum lies at the end point $s=1$. Then $m=0$, and the solution is the restricted one, with energy $U/2-2t$.

**Orbital energies.** Varying the up orbital while the down density is held fixed gives a one-electron Hamiltonian with site energies $Un_{i\downarrow}$. Since $n_{1\downarrow}=(1-m)/2$ and $n_{2\downarrow}=(1+m)/2$,

$$h_\uparrow=\begin{pmatrix}\frac U2-\frac{Um}2&-t\\-t&\frac U2+\frac{Um}2\end{pmatrix},\qquad \varepsilon_\pm=\frac U2\pm\sqrt{t^2+\frac{U^2m^2}{4}}.$$

The down electrons have the same energies with the sites exchanged. For $U>2t$, inserting $m^2$ turns the quantity under the root into $t^2+U^2/4-t^2=U^2/4$. The occupied level is then $\varepsilon_H=0$, the empty one $\varepsilon_L=U$, and the orbital gap is $U$. For $U\le2t$, $m=0$ gives $2t$.

At $U=4t$ the moment is $m=0.866$ and the orbital gap is $4t$. Restricted Hartree-Fock theory, with $m$ held at zero, would give $2t$ at the same $U$.

## Comparison at $U=4t$

The orbital gap exceeds the exact gap by $0.343t$, or 9.4% of the exact value. The error is shared equally by the two edges. The exact removal level is $E(2)-E(1)=0.172t$, against $\varepsilon_H=0$; the exact addition level is $E(3)-E(2)=3.828t$, against $\varepsilon_L=4t$.

To see where the error comes from, ask what the orbital energies mean as differences of total energies. Remove the up electron and keep the down orbital frozen. No repulsion is left, and the hopping energy is $-t\sqrt{1-m^2}=-2t^2/U=-0.5t$. This equals $E_{\rm UHF}(2)$, so the difference is 0, which is $\varepsilon_H$. Now add a second up electron instead. The up electrons fill both sites, the frozen down electron pays $U$ and keeps its hopping energy, and the total is $U-2t^2/U=3.5t$. The difference from $E_{\rm UHF}(2)$ is $4t$, which is $\varepsilon_L$.

The orbital gap is therefore the gap for frozen orbitals. In reality the remaining electron, or the hole in the three-electron dimer, spreads evenly over both sites. This lowers the one-electron energy from $-0.5t$ to $-t$ and the three-electron energy from $3.5t$ to $3t$. The total relaxation is

$$R=2\left(t-\frac{2t^2}{U}\right)=2t-\frac{4t^2}{U}=1.0t.$$

The relaxed energies are exact, because a single electron, or a single hole in a filled dimer, is described by one determinant. Taking the gap from separate UHF total energies then gives

$$\Delta_{\rm tot}=U-R=U-2t+\frac{4t^2}{U}=3t.$$

This is too small by $0.657t$, a larger error than that of the orbital gap. What remains wrong is the neutral dimer. Its UHF energy, $-0.5t$, lies above the exact $-0.828t$, and the gap contains this energy twice. With

$$C=2\left[E_{\rm UHF}(2)-E(2)\right]=\sqrt{U^2+16t^2}-U-\frac{4t^2}{U}=0.657t,$$

the exact gap for $U>2t$ is

$$\Delta=U-R+C=(4-1+0.657)t=3.657t.$$

Neglecting relaxation makes the orbital gap too large by $1.0t$; neglecting correlation in the neutral dimer makes it too small by $0.657t$. The error of $0.343t$ is what remains after this cancellation.

The state itself shows the defect more plainly. In the UHF determinant the amplitude of $|12\rangle$ is $(1+m)/2$ and that of $|21\rangle$ is $(1-m)/2$. The amplitude of the triplet $(|12\rangle-|21\rangle)/\sqrt2$ is their difference divided by $\sqrt2$, that is $m/\sqrt2$. The triplet weight is $m^2/2=3/8$. A triplet has $S^2=2$ and a singlet 0, so

$$\langle S^2\rangle=m^2=1-\frac{4t^2}{U^2}=0.75.$$

The exact ground state is a pure singlet with $\langle S^2\rangle=0$, and the mean moment on each site is zero. The sites are not unmagnetized: a singly occupied site always carries a spin, but up and down are equally likely. A gap within 10% of the exact one thus comes from a state with the wrong total spin and the wrong mean site moments.

## Dependence on $U$

The balance between $R$ and $C$ changes with $U$. The formulas give these gaps, in units of $t$:

| $U$ | exact gap | UHF orbital gap |
|---:|---:|---:|
| 1 | 2.12 | 2.00 |
| 3 | 3.00 | 3.00 |
| 4 | 3.66 | 4.00 |
| 8 | 6.94 | 8.00 |
| 20 | 18.40 | 20.00 |

For $U>2t$ the orbital gap is the larger one if $U+2t>\sqrt{U^2+16t^2}$. Both sides are positive, so they may be squared, which leaves $4Ut>12t^2$, or $U>3t$. At $U=3t$ the two gaps coincide, although the determinant there still has $m^2=5/9$ and is not a singlet. For $0<U\le2t$ the orbital gap stays at $2t$ while the exact gap is larger, since $\sqrt{U^2+16t^2}>4t$. In that range the orbitals do not relax, and the missing part is correlation.

The relative excess is greatest where $U/(\sqrt{U^2+16t^2}-2t)$ is stationary. With $r=\sqrt{U^2+16t^2}$ and $dr/dU=U/r$, the condition is

$$r-2t-\frac{U^2}{r}=0,\quad\text{or}\quad r^2-2tr=U^2=r^2-16t^2.$$

Hence $r=8t$ and $U=\sqrt{48}\,t=6.93t$. The ratio there is $4\sqrt3/6=1.155$. It is a maximum, because the ratio is 1 at $U=3t$, tends to 1 for large $U$, and has no other stationary point between. For $U>2t$ the orbital gap is thus never more than about 15.5% above the exact gap.

For $U\gg t$ the root is $U+8t^2/U$, up to terms of order $t^4/U^3$, and

$$U-\Delta\approx2t-\frac{8t^2}{U}.$$

The relative error vanishes but the absolute error does not: at $U=200t$ it is $1.96t$. In this limit $C\approx4t^2/U$ tends to zero, while $R$ tends to $2t$. The frozen orbitals are localized on single sites and miss the energy $t$ that each carrier gains by moving. This is the term $-2t$ of the scaling estimate. That estimate gave $4t$ at $U=4t$, the same number as UHF, but the two expressions, $U-2t+8t^2/U$ and $U$, agree at $U=4t$ alone.

These numbers belong to an isolated dimer with one orbital per site. A solid also has repulsion between sites, further orbitals, screening, and hopping to many neighbours, and the dimer does not tell how large relaxation and correlation are there. What it does establish is that a nearly correct orbital gap does not guarantee a nearly correct ground state.
